# Negative Inverse Susceptibility in Kittel's Antiferroelectric Needs Nonzero Net Polarization: a program that tests the result

```python
"""
Result under test: Kittel's two-sublattice energy density
    F = f (Pa^2 + Pb^2) + g Pa Pb + h (Pa^4 + Pb^4),   f < 0 < g, h > 0,
minimized over the staggered polarization A = Pa - Pb at fixed net
polarization P = Pa + Pb, has inverse susceptibility W''(P) that is positive
at P = 0 and negative only for (g-f)/(6h) < P^2 < (g-2f)/(3h).
Units: P in uC/cm2, field in MV/cm, energy density in J/cm3
(1 MV/cm times 1 uC/cm2 equals 1 J/cm3).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

f0, g0, h0 = -0.12, 0.18, 1.3e-3
film_nm, eps_layer = 10.0, 9.0
layer_limit = 10.0        # MV/cm, rough breakdown field of the series layer
film_limit = 4.0          # MV/cm, rough breakdown field of the film
barrier_eV, mass_ratio = 3.0, 0.3      # rough tunnelling parameters
wall_mJ_m2 = 10.0         # assumed wall energy
temperature = 300.0
eps0 = const.epsilon_0 * 1e8 / 1e-2    # uC/cm2 per MV/cm


def energy(pa, pb, f=f0, g=g0, h=h0):
    return f * (pa**2 + pb**2) + g * pa * pb + h * (pa**4 + pb**4)


SUBLATTICE_GRID = np.linspace(-20.0, 20.0, 401)


def relaxed(P, f=f0, g=g0, h=h0):
    """Direct minimization at fixed P: returns energy and |A|."""
    values = energy(SUBLATTICE_GRID, P - SUBLATTICE_GRID, f, g, h)
    guess = SUBLATTICE_GRID[np.argmin(values)]
    best = minimize_scalar(lambda pa: energy(pa, P - pa, f, g, h),
                           bounds=(guess - 0.15, guess + 0.15),
                           method="bounded", options={"xatol": 1e-9})
    return best.fun, abs(2 * best.x - P)


def slope_and_curvature(P, f=f0, g=g0, h=h0, step=0.01):
    """Five-point differences: no truncation error on a quartic."""
    w = np.array([relaxed(P + n*step, f, g, h)[0] for n in range(-2, 3)])
    slope = np.dot([1, -8, 0, 8, -1], w) / (12*step)
    curvature = np.dot([-1, 16, -30, 16, -1], w) / (12*step**2)
    return slope, curvature


# Derived formulas
def merge_polarization(f=f0, g=g0, h=h0):
    return np.sqrt((g - 2*f) / (3*h))


def staggered(P, f=f0, g=g0, h=h0):
    return np.sqrt(max((g - 2*f) / h - 3*P**2, 0.0))


def relaxed_energy(P, f=f0, g=g0, h=h0):
    if abs(P) < merge_polarization(f, g, h):
        return -(g - 2*f)**2 / (8*h) + (g - f)*P**2 - h*P**4
    return (2*f + g)*P**2/4 + h*P**4/8


def field(P, f=f0, g=g0, h=h0):
    if abs(P) < merge_polarization(f, g, h):
        return 2*(g - f)*P - 4*h*P**3
    return (f + g/2)*P + h*P**3/2


def inverse_chi(P, f=f0, g=g0, h=h0):
    if abs(P) < merge_polarization(f, g, h):
        return 2*(g - f) - 12*h*P**2
    return f + g/2 + 1.5*h*P**2


# Energy, field and curvature against direct minimization, with cases
# inside and outside the conditions of the statement.
cases = [(f0, g0), (-0.05, 0.20), (-0.15, 0.05),
         (-0.12, -0.15), (0.05, 0.12), (0.05, 0.20)]
curvature_at_zero = {}
has_window = {}
for f, g in cases:
    merge = merge_polarization(f, g)
    negative_found = False
    energies = []
    for P in np.linspace(0.0, 16.0, 81):
        W, A = relaxed(P, f, g)
        energies.append(W)
        assert abs(W - relaxed_energy(P, f, g)) < 1e-10
        if abs(P - merge) < 0.05:
            continue
        slope, curvature = slope_and_curvature(P, f, g)
        assert abs(A - staggered(P, f, g)) < 1e-3
        assert abs(slope - field(P, f, g)) < 2e-5
        assert abs(curvature - inverse_chi(P, f, g)) < 5e-6
        if P == 0.0:
            curvature_at_zero[(f, g)] = curvature
        elif curvature < 0:
            negative_found = True
    has_window[(f, g)] = negative_found
    if f < 0 < g:
        assert np.argmin(energies) == 0
        assert curvature_at_zero[(f, g)] > 0 and negative_found
assert curvature_at_zero[(-0.12, -0.15)] < 0
assert not has_window[(0.05, 0.12)]
assert has_window[(0.05, 0.20)]

# Edges of the negative window
P_start = np.sqrt((g0 - f0) / (6*h0))
P_end = merge_polarization()
numeric_start = brentq(lambda P: slope_and_curvature(P)[1], 1.0, P_end - 0.1)
assert abs(numeric_start - P_start) < 1e-4
assert relaxed(0.999*P_end)[1] > 0.1 and relaxed(1.001*P_end)[1] < 1e-2
largest_negative = 2*(g0 - 3*f0)
below_merge = slope_and_curvature(P_end - 0.021)[1]
above_merge = slope_and_curvature(P_end + 0.021)[1]
assert abs(below_merge + largest_negative) < 0.01
assert abs(above_merge - g0) < 0.01


# Stiffness with the staggered polarization clamped
def clamped_stiffness(P, A, step=0.02):
    e = [energy((P + s + A)/2, (P + s - A)/2) for s in (-step, 0.0, step)]
    return (e[2] - 2*e[1] + e[0]) / step**2


for P in np.linspace(0.0, 0.999*P_end, 40):
    stiffness = clamped_stiffness(P, relaxed(P)[1])
    assert abs(stiffness - (2*(g0 - f0) - 3*h0*P**2)) < 1e-5
    assert stiffness > g0
unrelaxed_zero = clamped_stiffness(0.0, 0.0)
assert abs(unrelaxed_zero - (f0 + g0/2)) < 1e-5
assert energy(0.0, 0.0) > energy(0.1, -0.1)

# Switching fields against overdamped motion of the two sublattices
E_up = 4/3*(g0 - f0)*P_start
E_down = 2/3*(g0 + f0)*P_end


def settle(state, E):
    def force(_, p):
        return [E - 2*f0*p[0] - g0*p[1] - 4*h0*p[0]**3,
                E - 2*f0*p[1] - g0*p[0] - 4*h0*p[1]**3]
    start = [state[0] + 5e-4, state[1] - 5e-4]
    run = solve_ivp(force, (0.0, 1e5), start, method="LSODA",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y[:, -1]


half = staggered(0.0) / 2
state = np.array([half, -half])
for E in np.linspace(0.0, 0.99*E_up, 15):
    state = settle(state, E)
assert abs(state[0] - state[1]) > 1.0
state = settle(state, 1.01*E_up)
assert abs(state[0] - state[1]) < 1e-2
for E in np.linspace(E_up, 1.02*E_down, 15):
    state = settle(state, E)
assert abs(state[0] - state[1]) < 1e-2
state = settle(state, 0.98*E_down)
assert abs(state[0] - state[1]) > 1.0


# Stability of the film at fixed voltage, alone and with a series layer
def lowest_curvature(P, circuit_stiffness, step=1e-3):
    A = staggered(P)
    pa, pb = (P + A)/2, (P - A)/2

    def total(x, y):
        return energy(x, y) + circuit_stiffness*(x + y)**2/2
    s = step
    aa = (total(pa+s, pb) - 2*total(pa, pb) + total(pa-s, pb)) / s**2
    bb = (total(pa, pb+s) - 2*total(pa, pb) + total(pa, pb-s)) / s**2
    ab = (total(pa+s, pb+s) - total(pa+s, pb-s)
          - total(pa-s, pb+s) + total(pa-s, pb-s)) / (4*s**2)
    return np.linalg.eigvalsh([[aa, ab], [ab, bb]])[0]


def circuit(thickness_ratio):
    """-dE_film/dP at fixed voltage, from the two electrostatic laws:
    E_film + r E_layer = V/t_film and eps0 E_film + P = eps0 eps E_layer."""
    laws = np.array([[1.0, thickness_ratio], [eps0, -eps0*eps_layer]])
    return -np.linalg.solve(laws, [0.0, -1.0])[0]


def needed_ratio(m):
    assert eps0*m < 1
    return eps0*eps_layer*m / (1 - eps0*m)


ratio = needed_ratio(largest_negative)
inside = np.linspace(1.005*P_start, 0.999*P_end, 30)
assert all(lowest_curvature(P, 0.0) < 0 for P in inside)
assert lowest_curvature(0.99*P_start, 0.0) > 0
assert all(lowest_curvature(P, circuit(1.02*ratio)) > 0 for P in inside)
assert lowest_curvature(0.999*P_end, circuit(0.98*ratio)) < 0


# Breakdown and tunnelling in the series layer
def layer_field(P):
    return (P + eps0*field(P)) / (eps0*eps_layer)


P_reach = brentq(lambda P: layer_field(P) - layer_limit, P_start, P_end)
reach_inverse = inverse_chi(P_reach)
thin_nm = film_nm*needed_ratio(-reach_inverse)
thick_nm = film_nm*ratio


def tunnel_current(E_MV_cm, thickness_nm):
    """WKB estimate in A/cm2 with the triangular-barrier prefactor."""
    F = E_MV_cm*1e8
    q, phi = const.e, barrier_eV*const.e
    rest = max(phi - q*F*thickness_nm*1e-9, 0.0)
    exponent = (4*np.sqrt(2*mass_ratio*const.m_e)
                * (phi**1.5 - rest**1.5) / (3*const.hbar*q*F))
    prefactor = q**3*F**2 / (8*np.pi*const.h*phi*mass_ratio)
    return prefactor*np.exp(-exponent)*1e-4


J_start = tunnel_current(layer_field(P_start), thick_nm)
J_reach = tunnel_current(layer_limit, thin_nm)


# Splitting into two coexisting phases: common tangent of W(P)
def two_phases(E):
    low = brentq(lambda P: field(P) - E, 0.0, P_start)
    high = brentq(lambda P: field(P) - E, P_end*(1 + 1e-12), 40.0)
    return low, high


def enthalpy_difference(E):
    low, high = two_phases(E)
    return relaxed(low)[0] - E*low - relaxed(high)[0] + E*high


E_equal = brentq(enthalpy_difference, 1.001*E_down, 0.999*E_up)
P_low, P_high = two_phases(E_equal)
mix = np.linspace(P_low, P_high, 401)
excess = np.array([relaxed(P)[0] - relaxed(P_low)[0] - E_equal*(P - P_low)
                   for P in mix])
assert excess.min() > -1e-8
gap = excess.max()
split_nm = wall_mJ_m2*1e-3 / (gap*1e6) * 1e9

depth = relaxed(0.0)[0]
thermal_nm3 = const.k*temperature / (-depth*1e6) * 1e27
P_sat = brentq(lambda P: field(P) - 3.0, P_end*(1 + 1e-12), 40.0)

print(f"f = {f0:.2f}, g = {g0:.2f} MV/cm per uC/cm2")
print(f"h = {h0:.4f} MV/cm per (uC/cm2)^3")
print(f"film thickness = {film_nm:.1f} nm")
print(f"series-layer relative permittivity = {eps_layer:.1f}")
print(f"eps0 = {eps0:.5f} uC/cm2 per MV/cm")
print(f"staggered polarization at P=0: {staggered(0.0):.2f} uC/cm2")
print(f"energy at P=0, relaxed: {depth:.2f} J/cm3")
print(f"window start P_s = {P_start:.3f} uC/cm2")
print(f"window start by direct minimization = {numeric_start:.3f} uC/cm2")
print(f"window end P_1 = {P_end:.3f} uC/cm2")
print(f"E_up = {E_up:.3f} MV/cm")
print(f"E_down = {E_down:.3f} MV/cm")
print(f"polar-state P at 3 MV/cm = {P_sat:.2f} uC/cm2")
print("Stiffness unit below: MV/cm per uC/cm2")
print(f"1/chi at P=0, relaxed: {curvature_at_zero[(f0, g0)]:.3f}")
print(f"1/chi at P=0, A forced to 0: {unrelaxed_zero:.3f}")
print(f"relative permittivity at P=0: {1 + 1/(eps0*inverse_chi(0)):.1f}")
print(f"1/chi just below P_1: {-largest_negative:.3f}")
print(f"1/chi just above P_1: {inverse_chi(P_end*(1 + 1e-12)):.3f}")
print("P, A (uC/cm2); E (MV/cm); clamped and relaxed 1/chi:")
for P in (0.0, 3.0, 6.0, 8.0, 10.0, 12.0):
    A = relaxed(P)[1]
    E, curvature = slope_and_curvature(P)
    E = round(E, 6) + 0.0      # avoids a printed minus sign on zero
    print(f"{P:5.1f} {staggered(P):6.2f} {E:6.3f} "
          f"{clamped_stiffness(P, A):6.3f} {curvature:7.3f}")
print("Counterexamples, f and g in MV/cm per uC/cm2:")
print(f"f=-0.12, g=-0.15: 1/chi(0) = "
      f"{curvature_at_zero[(-0.12, -0.15)]:.3f}")
print(f"f=0.05, g=0.12: negative window found = {has_window[(0.05, 0.12)]}")
print(f"layer/film thickness ratio, whole window, vacuum film background = {ratio:.3f}")
print(f"layer thickness, whole window, vacuum film background = {thick_nm:.2f} nm")
print(f"eps0*|1/chi| at window end = {eps0*largest_negative:.3f}")
print(f"layer field at P_s = {layer_field(P_start):.2f} MV/cm")
print(f"layer field at P_1 = {layer_field(P_end):.2f} MV/cm")
print(f"rough breakdown: layer {layer_limit:.0f}, film {film_limit:.0f} MV/cm")
print(f"P at layer breakdown = {P_reach:.2f} uC/cm2")
print(f"1/chi there = {reach_inverse:.3f} MV/cm per uC/cm2")
print(f"layer thickness up to there, vacuum film background = {thin_nm:.2f} nm")
print(f"tunnel barrier {barrier_eV:.1f} eV, mass {mass_ratio:.1f} m_e (rough)")
print(f"tunnel current at P_s, thick layer = {J_start:.1e} A/cm2")
print(f"time to leak 1 uC/cm2 = {1e-6/J_start:.1e} s")
print(f"tunnel current at breakdown, thin layer = {J_reach:.1e} A/cm2")
print(f"time to leak 1 uC/cm2 = {1e-6/J_reach:.1e} s")
print(f"phase-coexistence field = {E_equal:.3f} MV/cm")
print(f"coexisting P = {P_low:.2f} and {P_high:.2f} uC/cm2")
print(f"largest excess energy = {gap:.2f} J/cm3 "
      f"at P = {mix[np.argmax(excess)]:.2f} uC/cm2")
print(f"assumed wall energy = {wall_mJ_m2:.0f} mJ/m2")
print(f"wall energy over largest excess energy = {split_nm:.1f} nm")
print(f"volume with depth kT at {temperature:.0f} K = {thermal_nm3:.2f} nm3")
print("verified")
```

Output:

```
f = -0.12, g = 0.18 MV/cm per uC/cm2
h = 0.0013 MV/cm per (uC/cm2)^3
film thickness = 10.0 nm
series-layer relative permittivity = 9.0
eps0 = 0.08854 uC/cm2 per MV/cm
staggered polarization at P=0: 17.97 uC/cm2
energy at P=0, relaxed: -16.96 J/cm3
window start P_s = 6.202 uC/cm2
window start by direct minimization = 6.202 uC/cm2
window end P_1 = 10.377 uC/cm2
E_up = 2.481 MV/cm
E_down = 0.415 MV/cm
polar-state P at 3 MV/cm = 17.57 uC/cm2
Stiffness unit below: MV/cm per uC/cm2
1/chi at P=0, relaxed: 0.600
1/chi at P=0, A forced to 0: -0.030
relative permittivity at P=0: 19.8
1/chi just below P_1: -1.080
1/chi just above P_1: 0.180
P, A (uC/cm2); E (MV/cm); clamped and relaxed 1/chi:
  0.0  17.97  0.000  0.600   0.600
  3.0  17.21  1.660  0.565   0.460
  6.0  14.67  2.477  0.460   0.038
  8.0  11.45  2.138  0.350  -0.398
 10.0   4.80  0.800  0.210  -0.960
 12.0   0.00  0.763  0.251   0.251
Counterexamples, f and g in MV/cm per uC/cm2:
f=-0.12, g=-0.15: 1/chi(0) = -0.060
f=0.05, g=0.12: negative window found = False
layer/film thickness ratio, whole window, vacuum film background = 0.952
layer thickness, whole window, vacuum film background = 9.52 nm
eps0*|1/chi| at window end = 0.096
layer field at P_s = 8.06 MV/cm
layer field at P_1 = 13.07 MV/cm
rough breakdown: layer 10, film 4 MV/cm
P at layer breakdown = 7.77 uC/cm2
1/chi there = -0.342 MV/cm per uC/cm2
layer thickness up to there, vacuum film background = 2.81 nm
tunnel barrier 3.0 eV, mass 0.3 m_e (rough)
tunnel current at P_s, thick layer = 3.7e-03 A/cm2
time to leak 1 uC/cm2 = 2.7e-04 s
tunnel current at breakdown, thin layer = 8.4e-01 A/cm2
time to leak 1 uC/cm2 = 1.2e-06 s
phase-coexistence field = 1.600 MV/cm
coexisting P = 2.87 and 14.64 uC/cm2
largest excess energy = 3.58 J/cm3 at P = 9.02 uC/cm2
assumed wall energy = 10 mJ/m2
wall energy over largest excess energy = 2.8 nm
volume with depth kT at 300 K = 0.24 nm3
verified
```
